# Effective Normal Modes from Force and Momentum Covariances in an Eckart Frame: a numerical check

```python
"""Effective normal modes from force and momentum second moments.

Result under test: with Eckart-frame, mass-weighted, projected momenta p and
forces f, the problem <f f^T> u = w^2 <p p^T> u returns the normal modes of
H = p^2/2 + q^T D q/2 in any state that is stationary under this Hamiltonian
and excites every mode, equipartition included. A driven stationary state, such
as one between unequal heat baths, is not covered.
For a freely rotating molecule with V = q^T D q/2 the canonical result is
<f f^T>/kT = D + kT H/(1 + kT tr(H D^-1)/2), H = Hessian of the measure J(q).

Symbols: q vibrational coordinates (sqrt(amu) Angstrom), D mass-weighted
Hessian (eV/(amu Angstrom^2)), B basis of the vibrational space,
c reference structure, d Eckart displacement, kT thermal energy (eV).
Time unit: sqrt(amu Angstrom^2/eV).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh, expm, null_space
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
amu = sc.physical_constants["atomic mass constant"][0]
time_unit = np.sqrt(amu * 1e-20 / sc.e)
to_wavenumber = 1 / (2 * np.pi * sc.c * 100 * time_unit)
temperature = 300.0
kT = sc.k * temperature / sc.e

# ---------- model molecule ----------
mass = np.array([10.0, 2.0, 3.0])
root_m = np.sqrt(mass)[:, None]
bond1, bond2, angle = 1.0, 1.2, np.radians(110.0)
springs = {(0, 1): 30.0, (0, 2): 20.0, (1, 2): 6.0}
c = np.array([[0, 0, 0], [bond1, 0, 0],
              [bond2 * np.cos(angle), bond2 * np.sin(angle), 0]])
c = c - mass @ c / mass.sum()


def rotation_columns(r):
    """Mass-weighted velocity fields of unit rotations of structure r."""
    return np.stack([(root_m * np.cross(axis, r)).ravel()
                     for axis in np.eye(3)], axis=1)


translations = np.stack([(root_m * axis).ravel() for axis in np.eye(3)], axis=1)
B = null_space(np.hstack([translations, rotation_columns(c)]).T)
assert B.shape == (9, 3)

K = np.zeros((9, 9))
for (i, j), k_spring in springs.items():
    direction = (c[i] - c[j]) / np.linalg.norm(c[i] - c[j])
    gradient = np.zeros((3, 3))
    gradient[i], gradient[j] = direction, -direction
    K += k_spring * np.outer(gradient.ravel(), gradient.ravel())
inv_root = 1 / np.repeat(root_m.ravel(), 3)
D = B.T @ (inv_root[:, None] * K * inv_root) @ B
lam, modes = np.linalg.eigh(D)
freq = np.sqrt(lam) * to_wavenumber


def displacement(q):
    return (B @ q).reshape(3, 3) / root_m


def eckart(r):
    """Rotation A and vibrational coordinates q of a lab structure r."""
    x = r - mass @ r / mass.sum()
    U, _, Vt = np.linalg.svd((mass[:, None] * x).T @ c)
    A = U @ np.diag([1, 1, np.linalg.det(U @ Vt)]) @ Vt
    return A, B.T @ (root_m * (x @ A - c)).ravel()


def potential(r):
    q = eckart(r)[1]
    return 0.5 * q @ D @ q


def derivative(function, x, h=1e-4):
    """Central differences; the last index is the differentiated variable."""
    columns = []
    for k in range(x.size):
        s = np.zeros(x.size)
        s[k] = h
        columns.append((np.asarray(function(x + s))
                        - np.asarray(function(x - s))) / (2 * h))
    return np.stack(columns, axis=-1)


# ---------- projected force at a finite displacement ----------
q_test = np.array([0.15, -0.10, 0.20])
tilt = Rotation.from_rotvec([0.7, -0.4, 1.1]).as_matrix()
r_lab = np.array([0.3, -0.2, 0.5]) + (c + displacement(q_test)) @ tilt.T
A, q_back = eckart(r_lab)
assert np.allclose(q_back, q_test, atol=1e-10) and np.allclose(A, tilt, atol=1e-10)
force_lab = -derivative(lambda x: potential(x.reshape(3, 3)),
                        r_lab.ravel()).reshape(3, 3)
force_projected = B.T @ ((force_lab @ A) / root_m).ravel()
force_error = np.max(np.abs(force_projected + D @ q_test))
assert force_error < 1e-5

# ---------- covariance of the differentiated Eckart coordinate ----------
dq_dr = derivative(lambda x: eckart(x.reshape(3, 3))[1], r_lab.ravel())
G_numeric = (dq_dr * inv_root**2) @ dq_dr.T
inertia = rotation_columns(c).T @ rotation_columns(c)
W = rotation_columns(c).T @ rotation_columns(c + displacement(q_test))
coupling = B.T @ rotation_columns(displacement(q_test)) @ np.linalg.inv(W)
G_formula = np.eye(3) + coupling @ inertia @ coupling.T
assert np.allclose(G_numeric, G_formula, atol=1e-6)
excess = np.linalg.eigvalsh(G_numeric)[-1] - 1
assert excess > 1e-4

# ---------- configurational measure ----------
X = [np.linalg.solve(inertia, rotation_columns(c).T
                     @ rotation_columns(displacement(unit))) for unit in np.eye(3)]


def lab_structure(y):
    turn = Rotation.from_rotvec(y[3:6]).as_matrix()
    return (root_m * (y[:3] + (c + displacement(y[6:])) @ turn.T)).ravel()


def volume(q):
    y = np.concatenate([np.zeros(6), q])
    return abs(np.linalg.det(derivative(lab_structure, y)))


J_numeric = volume(q_test) / volume(np.zeros(3))
J_formula = np.linalg.det(np.eye(3) + sum(a * x for a, x in zip(q_test, X)))
assert abs(J_numeric - J_formula) < 1e-6
assert abs(J_formula - 1) > 1e-3

# ---------- free rotation: closed form against internal-coordinate integral ----
H = np.array([[np.trace(a) * np.trace(b) - np.trace(a @ b) for b in X] for a in X])
norm_J = 1 + 0.5 * kT * np.trace(H @ np.linalg.inv(D))
D_free = D + kT * H / norm_J
freq_free = np.sqrt(np.linalg.eigvalsh(D_free)) * to_wavenumber


def internals(q):
    r = c + displacement(q)
    a, b = r[1] - r[0], r[2] - r[0]
    la, lb = np.linalg.norm(a), np.linalg.norm(b)
    return np.array([la, lb, np.arccos(a @ b / (la * lb))])


slope = derivative(internals, np.zeros(3))
width = np.sqrt(np.diag(slope @ (kT * np.linalg.inv(D)) @ slope.T))
axes = [s0 + 6.5 * w * np.linspace(-1, 1, 56)
        for s0, w in zip(internals(np.zeros(3)), width)]
s1, s2, th = [g.ravel() for g in np.meshgrid(*axes, indexing="ij")]
assert th.max() < np.pi and th.min() > 0
xy = np.zeros((s1.size, 3, 2))
xy[:, 1, 0] = s1
xy[:, 2, 0], xy[:, 2, 1] = s2 * np.cos(th), s2 * np.sin(th)
xy -= np.einsum("i,nia->na", mass, xy)[:, None, :] / mass.sum()
cross = np.einsum("i,ni->n", mass, c[:, 0] * xy[:, :, 1] - c[:, 1] * xy[:, :, 0])
dot = np.einsum("i,ia,nia->n", mass, c[:, :2], xy)
phi = np.arctan2(cross, dot)[:, None]
body = np.stack([np.cos(phi) * xy[:, :, 0] + np.sin(phi) * xy[:, :, 1],
                 -np.sin(phi) * xy[:, :, 0] + np.cos(phi) * xy[:, :, 1]], axis=2)
shift = (body - c[:, :2]) * root_m
q_grid = np.einsum("nia,iak->nk", shift, B.reshape(3, 3, 3)[:, :2, :])
f_grid = -q_grid @ D
weight = s1**2 * s2**2 * np.sin(th) * np.exp(
    0.5 * np.sum(q_grid * f_grid, axis=1) / kT)
D_integral = (f_grid * weight[:, None]).T @ f_grid / weight.sum() / kT
correction = np.max(np.abs(D_free - D))
free_error = np.max(np.abs(D_integral - D_free))
assert free_error < 1e-3 * correction
freq_integral = np.sqrt(np.linalg.eigvalsh(D_integral)) * to_wavenumber

# ---------- harmonic trajectory without equipartition ----------
energy_ratio = np.array([0.5, 1.0, 1.5])
step, n_steps = 0.01, 100000
generator = np.block([[np.zeros((3, 3)), np.eye(3)], [-D, np.zeros((3, 3))]])
propagator = expm(step * generator)
state = np.empty((n_steps + 1, 6))
state[0] = np.concatenate([np.zeros(3), modes @ np.sqrt(2 * energy_ratio * kT)])
for n in range(n_steps):
    state[n + 1] = propagator @ state[n]
q_t, p_t = state[:, :3], state[:, 3:]
f_t = -q_t @ D
run_time = step * n_steps


def time_average(a, b):
    return simpson(a[:, :, None] * b[:, None, :], dx=step, axis=0) / run_time


C_p, C_f = time_average(p_t, p_t), time_average(f_t, f_t)
boundary = np.outer(q_t[-1], p_t[-1]) - np.outer(q_t[0], p_t[0])
predicted = -D @ boundary / run_time
residual = C_f - D @ C_p
assert np.linalg.norm(residual - predicted) < 1e-3 * np.linalg.norm(predicted)
lam_run, u_run = eigh(C_f, C_p)
freq_run = np.sqrt(lam_run) * to_wavenumber
u_run = u_run / np.linalg.norm(u_run, axis=0)
overlap = np.abs(np.sum(u_run * modes, axis=0))
freq_fixed = np.sqrt(np.linalg.eigvalsh(C_f / kT)) * to_wavenumber
assert np.max(np.abs(freq_run / freq - 1)) < 2e-3 and overlap.min() > 0.999
assert np.max(np.abs(freq_fixed / freq - 1)) > 0.1

# ---------- anharmonic model with flat measure, reduced units ----------
kT_model = 0.5
line = np.linspace(-6, 6, 301)
x, y = [g.ravel() for g in np.meshgrid(line, line, indexing="ij")]
V = 0.5 * x**2 + y**2 + 0.3 * x * y + 0.3 * x**2 * y + 0.1 * (x**4 + y**4)
grad = np.array([x + 0.3 * y + 0.6 * x * y + 0.4 * x**3,
                 2 * y + 0.3 * x + 0.3 * x**2 + 0.4 * y**3])
prob = np.exp(-(V - V.min()) / kT_model)
prob /= prob.sum()
hxx, hxy = 1 + 0.6 * y + 1.2 * x**2, 0.3 + 0.6 * x
hyy = 2 + 1.2 * y**2
mean_hessian = np.array([[prob @ hxx, prob @ hxy], [prob @ hxy, prob @ hyy]])
force_moment = (grad * prob) @ grad.T
assert np.allclose(force_moment, kT_model * mean_hessian, atol=1e-8)
pos = np.array([x, y])
pos = pos - (pos @ prob)[:, None]
stiff_q = kT_model * np.linalg.inv((pos * prob) @ pos.T)
assert np.linalg.eigvalsh(force_moment / kT_model - stiff_q).min() > 0
w_force = np.sqrt(np.linalg.eigvalsh(force_moment / kT_model))
w_position = np.sqrt(np.linalg.eigvalsh(stiff_q))

# ---------- spectral meaning: orbit of V = q^2/2 + q^4/4, amplitude 1 ----------
period = 4 * quad(lambda a: 1 / np.sqrt(1 + 0.5 * (1 + np.sin(a)**2)),
                  0, np.pi / 2)[0]
times = np.arange(256) * period / 256
orbit = solve_ivp(lambda t, s: [s[1], -s[0] - s[0]**3], (0, period), [1.0, 0.0],
                  t_eval=times, method="DOP853", rtol=1e-11, atol=1e-12)
q_o, p_o = orbit.y
power = np.abs(np.fft.fft(p_o))**2
omega = 2 * np.pi * np.fft.fftfreq(256, period / 256)
spectral = np.sqrt(power @ omega**2 / power.sum())
moment = np.sqrt(np.mean((q_o + q_o**3)**2) / np.mean(p_o**2))
fundamental = 2 * np.pi / period
assert abs(spectral - moment) < 1e-7 and moment > fundamental + 1e-3

# ---------- statistical error for independent canonical samples ----------
n_samples, n_repeats = 1000, 1000
chol = np.linalg.cholesky(kT * D)
w_general, w_known = [], []
for _ in range(n_repeats):
    p_s = np.sqrt(kT) * rng.standard_normal((n_samples, 3))
    f_s = rng.standard_normal((n_samples, 3)) @ chol.T
    moment_f, moment_p = f_s.T @ f_s / n_samples, p_s.T @ p_s / n_samples
    w_general.append(np.sqrt(eigh(moment_f, moment_p, eigvals_only=True)))
    w_known.append(np.sqrt(np.linalg.eigvalsh(moment_f / kT)))
err_general = np.std(w_general, axis=0) / np.sqrt(lam)
err_known = np.std(w_known, axis=0) / np.sqrt(lam)
law_general, law_known = 1 / np.sqrt(n_samples), 1 / np.sqrt(2 * n_samples)
assert np.max(np.abs(err_general / law_general - 1)) < 0.12
assert np.max(np.abs(err_known / law_known - 1)) < 0.12


def show(label, values, digits=4, unit=""):
    text = " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


show("masses (centre, end 1, end 2)", mass, 1, "amu")
show("bond lengths", [bond1, bond2], 2, "Angstrom")
show("bond angle", np.degrees(angle), 1, "degree")
show("springs 0-1, 0-2, 1-2", list(springs.values()), 1, "eV/Angstrom^2")
show("temperature", temperature, 1, "K")
show("kT", kT, 6, "eV")
show("time unit", time_unit * 1e15, 4, "fs")
show("cm^-1 per sqrt(eV/(amu Angstrom^2))", to_wavenumber, 3)
show("eigenvalues of D", lam, 4, "eV/(amu Angstrom^2)")
show("normal frequencies", freq, 2, "cm^-1")
for k in range(3):
    share = np.sum((B @ modes[:, k]).reshape(3, 3)**2, axis=1)
    show(f"mode {k + 1} kinetic share of atoms 0,1,2", share, 4)
print(f"projected force, largest error: {force_error:.1e} eV/(sqrt(amu) Angstrom)")
show("test displacement norm |q|", np.linalg.norm(q_test), 4, "sqrt(amu) Angstrom")
show("largest excess of <qdot qdot>/kT there", excess, 5)
show("measure J(q)/J(0) there, numeric", J_numeric, 6)
show("measure J(q)/J(0) there, formula", J_formula, 6)
show("run length", run_time * time_unit * 1e12, 3, "ps")
show("mode energies in the run", energy_ratio, 2, "kT")
show("run, generalized problem", freq_run, 2, "cm^-1")
show("run, force moment over fixed kT", freq_fixed, 2, "cm^-1")
show("run, overlap with normal modes", overlap, 6)
print(f"run, norm of C_f - D C_p: {np.linalg.norm(residual):.3e} eV^2/(amu A^2)")
print(f"run, norm of boundary term: {np.linalg.norm(predicted):.3e} eV^2/(amu A^2)")
show("free rotation, closed form", freq_free, 3, "cm^-1")
show("free rotation, internal integral", freq_integral, 3, "cm^-1")
show("free rotation, shift", freq_free - freq, 3, "cm^-1")
show("anharmonic model kT", kT_model, 2, "reduced")
show("anharmonic, force-based frequencies", w_force, 5, "reduced")
show("anharmonic, displacement-based", w_position, 5, "reduced")
show("quartic orbit, fundamental", fundamental, 6, "reduced")
show("quartic orbit, force/momentum value", moment, 6, "reduced")
show("quartic orbit, rms spectral frequency", spectral, 6, "reduced")
print(f"samples per estimate: {n_samples}; repeats: {n_repeats}")
show("relative error, generalized", 100 * err_general, 2, "%")
show("predicted 1/sqrt(n)", 100 * law_general, 2, "%")
show("relative error, known C_p", 100 * err_known, 2, "%")
show("predicted 1/sqrt(2n)", 100 * law_known, 2, "%")
print("PASS")
```

Output:

```
masses (centre, end 1, end 2): 10.0 2.0 3.0 amu
bond lengths: 1.00 1.20 Angstrom
bond angle: 110.0 degree
springs 0-1, 0-2, 1-2: 30.0 20.0 6.0 eV/Angstrom^2
temperature: 300.0 K
kT: 0.025852 eV
time unit: 10.1805 fs
cm^-1 per sqrt(eV/(amu Angstrom^2)): 521.471
eigenvalues of D: 1.6694 10.1426 19.8546 eV/(amu Angstrom^2)
normal frequencies: 673.77 1660.76 2323.60 cm^-1
mode 1 kinetic share of atoms 0,1,2: 0.2432 0.5165 0.2402
mode 2 kinetic share of atoms 0,1,2: 0.1944 0.0182 0.7873
mode 3 kinetic share of atoms 0,1,2: 0.1321 0.8538 0.0141
projected force, largest error: 8.0e-08 eV/(sqrt(amu) Angstrom)
test displacement norm |q|: 0.2693 sqrt(amu) Angstrom
largest excess of <qdot qdot>/kT there: 0.00504
measure J(q)/J(0) there, numeric: 0.778370
measure J(q)/J(0) there, formula: 0.778370
run length: 10.181 ps
mode energies in the run: 0.50 1.00 1.50 kT
run, generalized problem: 673.52 1661.02 2323.38 cm^-1
run, force moment over fixed kT: 476.34 1660.88 2845.68 cm^-1
run, overlap with normal modes: 1.000000 1.000000 1.000000
run, norm of C_f - D C_p: 2.800e-04 eV^2/(amu A^2)
run, norm of boundary term: 2.800e-04 eV^2/(amu A^2)
free rotation, closed form: 671.985 1661.172 2324.365 cm^-1
free rotation, internal integral: 671.985 1661.172 2324.365 cm^-1
free rotation, shift: -1.788 0.417 0.769 cm^-1
anharmonic model kT: 0.50 reduced
anharmonic, force-based frequencies: 1.15269 1.54597 reduced
anharmonic, displacement-based: 1.10767 1.52456 reduced
quartic orbit, fundamental: 1.317776 reduced
quartic orbit, force/momentum value: 1.333556 reduced
quartic orbit, rms spectral frequency: 1.333556 reduced
samples per estimate: 1000; repeats: 1000
relative error, generalized: 3.29 3.23 3.14 %
predicted 1/sqrt(n): 3.16 %
relative error, known C_p: 2.24 2.17 2.18 %
predicted 1/sqrt(2n): 2.24 %
PASS
```
